# The SCF dielectric matrix and the curvature of the free energy: test program

```python
"""Tests: eigenvalues of eps = 1 - chi0 K are all positive iff the SCF fixed point is a
nondegenerate minimum of F[n], whose Hessian is H = K - chi0^{-1} on number-conserving dn.
Model: 1D two-electron diatomic on a grid, N_up = N_dn = 1, with the model
functional E_Hx = n_up . w . n_dn (no same-spin term; at fractional occupations this is not
Hartree plus exact exchange).
Independent roads: finite differences of the SCF map and of F[n] from its definition
(Tr gamma T - T S with numerical inversion n -> v), and measured mixing rates."""
import numpy as np
from scipy import constants as sc
from scipy.linalg import null_space, block_diag
from scipy.optimize import brentq
from scipy.special import expit, xlogy

rng = np.random.default_rng(1)
hbar, m_e, erg_per_eV = sc.hbar*1e7, sc.m_e*1e3, sc.e*1e7      # Gaussian (cgs)
e2_cgs = sc.alpha*hbar*sc.c*1e2                                # erg cm
e2 = e2_cgs/erg_per_eV*1e8                                     # eV Angstrom
h2m = hbar**2/m_e/erg_per_eV*1e16                              # eV Angstrom^2
M, a, kT, bH, bLi, bee, alpha = 16, 0.5, 0.5, 0.75, 1.30, 0.75, 0.2
x = a*(np.arange(M) - (M - 1)/2)
t = h2m/(2*a*a)
T = 2*t*np.eye(M) - t*(np.eye(M, k=1) + np.eye(M, k=-1))
w = e2/np.sqrt((x[:, None] - x[None, :])**2 + bee**2)
K = np.block([[0*w, w], [w, 0*w]])
Q = null_space(np.ones((1, M)))
Q2 = block_diag(Q, Q)

def vext(R):
    return -e2/np.sqrt((x + R/2)**2 + bH**2) - e2/np.sqrt((x - R/2)**2 + bLi**2)

def state(v):
    """One spin, one electron: levels, orbitals, f, 1-f, mu, density."""
    e, phi = np.linalg.eigh(T + np.diag(v))
    g = lambda mu: np.log(expit((e[0] - mu)/kT)) - np.log(expit((mu - e[1:])/kT).sum())
    mu = brentq(g, e[0] - 10*kT, e[1] + 10*kT, xtol=1e-14)
    f, fb = expit((mu - e)/kT), expit((e - mu)/kT)
    return e, phi, f, fb, mu, phi**2 @ f

def chi0(st):
    e, phi, f, fb = st[:4]
    L = (f[:, None] - f[None, :])/(e[:, None] - e[None, :] + np.eye(M))
    np.fill_diagonal(L, -f*fb/kT)
    P = (phi[:, :, None]*phi[:, None, :]).reshape(M, M*M)
    s = phi**2 @ (f*fb)
    return (P*L.ravel()) @ P.T + np.outer(s, s)/(kT*(f*fb).sum())

def fs_direct(st):
    e, phi, f, fb = st[:4]
    return f @ np.sum(phi*(T @ phi), axis=0) + kT*np.sum(xlogy(f, f) + xlogy(fb, fb))

cache = {}
def Fs(n, v0):
    """F_s[n]: find v with n0[v] = n (Newton is only the solver), then use the definition."""
    key = n.tobytes()
    if key not in cache:
        v = v0.copy()
        for _ in range(20):
            st = state(v)
            r = Q.T @ (n - st[5])
            dv = np.linalg.solve(Q.T @ chi0(st) @ Q, r)
            if abs(r @ dv) < 1e-18:
                break
            v = v + Q @ dv
        assert abs(r @ dv) < 1e-18
        cache[key] = fs_direct(st) + (v - st[4]) @ (st[5] - n)   # last term removes round-off
    return cache[key]

def F(n, R, v0):
    return Fs(n[:M], v0[:M]) + Fs(n[M:], v0[M:]) + vext(R) @ (n[:M] + n[M:]) + n[:M] @ w @ n[M:]

def vks(n, R):
    return np.concatenate([vext(R) + w @ n[M:], vext(R) + w @ n[:M]])

def scf_map(n, R):
    v = vks(n, R)
    return np.concatenate([state(v[:M])[5], state(v[M:])[5]])

def restricted(R):
    ve = vext(R)
    n = state(ve)[5]
    for _ in range(60):
        n = n + alpha*(state(ve + w @ n)[5] - n)
    for _ in range(10):
        st = state(ve + w @ n)
        n = n + np.linalg.solve(np.eye(M) - chi0(st) @ w, st[5] - n)
    assert np.abs(state(ve + w @ n)[5] - n).max() < 1e-12
    return np.concatenate([n, n])

def linear(n, R):
    """v, chi0, directions D with D^T(-chi0^{-1})D = 1, and S = D^T H D = 1 + D^T K D."""
    v = vks(n, R)
    chis = [chi0(state(v[:M])), chi0(state(v[M:]))]
    Ds = []
    for c in chis:
        lam, U = np.linalg.eigh(-Q.T @ c @ Q)
        assert lam.min() > 0 and np.abs(c.sum(axis=0)).max() < 1e-12
        Ds.append(Q @ U*np.sqrt(lam))
    D = block_diag(*Ds)
    return v, block_diag(*chis), D, np.eye(2*M - 2) + D.T @ K @ D

def eps_min(R):
    return np.linalg.eigvalsh(linear(restricted(R), R)[3])[0]

def analyse(name, n, R):
    v, chi, D, S = linear(n, R)
    N, d = 2*M, 2*M - 2
    I = np.eye(N)
    # chi0 from finite differences of the density (up spin)
    cfd = np.array([(state(v[:M] + 1e-4*u)[5] - state(v[:M] - 1e-4*u)[5])/2e-4
                    for u in np.eye(M)]).T
    assert np.abs(cfd - chi[:M, :M]).max() < 1e-7
    # eps from finite differences of the SCF map
    eps = I - np.array([(scf_map(n + 1e-5*u, R) - scf_map(n - 1e-5*u, R))/2e-5 for u in I]).T
    assert np.abs(eps - (I - chi @ K)).max() < 1e-6
    for c in (np.repeat([1., 0.], M), np.repeat([0., 1.], M)):
        assert np.abs(c @ eps - c).max() < 1e-8          # extra eigenvalue 1 per constraint
    ev = np.linalg.eigvals(Q2.T @ eps @ Q2)
    assert np.abs(ev.imag).max() < 1e-6
    ev = np.sort(ev.real)
    assert np.abs(ev - np.linalg.eigvalsh(S)).max() < 1e-5
    # gradient and full Hessian of F along D; each step h*D changes no site density by over 1 %
    h = np.minimum(3e-3, 1e-2/np.abs(D/n[:, None]).max(axis=0))
    s = (D*h).T
    F0 = F(n, R, v)
    Fp = np.array([F(n + s[i], R, v) for i in range(d)])
    Fm = np.array([F(n - s[i], R, v) for i in range(d)])
    assert np.abs((Fp - Fm)/(2*h)).max() < 1e-4
    Hfd = np.diag((Fp + Fm - 2*F0)/h**2)
    for i in range(d):
        for j in range(i):
            val = F(n + s[i] + s[j], R, v) + F(n - s[i] - s[j], R, v)
            val += 2*F0 - Fp[i] - Fm[i] - Fp[j] - Fm[j]
            Hfd[i, j] = Hfd[j, i] = val/(2*h[i]*h[j])
    H = Q2.T @ K @ Q2 - np.linalg.inv(Q2.T @ chi @ Q2)
    err = np.abs(Hfd - D.T @ Q2 @ H @ Q2.T @ D).max()
    assert err < 1e-3                    # truncation ~1e-4, round-off ~1e-14/h^2
    evF, evH = np.linalg.eigvalsh(Hfd), np.linalg.eigvalsh((H + H.T)/2)
    assert np.abs(evF - ev).max() < 2e-3
    assert (ev < 0).sum() == (evF < 0).sum() == (evH < 0).sum()
    # Hessian of G[v] = F[n0[v]], no inverse needed
    def G(u):
        su, sd = state(u[:M]), state(u[M:])
        return fs_direct(su) + fs_direct(sd) + vext(R) @ (su[5] + sd[5]) + su[5] @ w @ sd[5]
    for _ in range(4):
        u = rng.normal(size=N)
        u /= np.linalg.norm(u)
        p1, p2 = u @ chi @ K @ chi @ u, -u @ chi @ u
        fd = (G(v + 5e-3*u) + G(v - 5e-3*u) - 2*G(v))/2.5e-5
        assert abs(fd - p1 - p2) < 1e-3*(abs(p1) + abs(p2))
    st = state(v[:M])
    print(f"--- {name}, R = {R:.2f} A: F = {F0:.5f} eV (no ion-ion term)")
    print(f"up levels e0, e1, mu = {st[0][0]:.4f}, {st[0][1]:.4f}, {st[4]:.4f} eV; "
          f"f0, f1 = {st[2][0]:.5f}, {st[2][1]:.5f}")
    print(f"electrons at x<0: up {n[:M//2].sum():.4f}, down {n[M:M+M//2].sum():.4f}")
    ac = np.linalg.eigvalsh(-Q2.T @ chi @ Q2)
    print(f"eig(-chi0) on X: min {ac[0]:.3e}, max {ac[-1]:.4f} 1/eV")
    print(f"eig(eps) from map: lowest {ev[0]:.5f}, {ev[1]:.5f}; highest {ev[-1]:.5f}")
    print(f"curvature of F (scaled dirs): lowest {evF[0]:.5f}, {evF[1]:.5f}; FD error {err:.1e}")
    print(f"eig(H): lowest {evH[0]:.4f}, {evH[1]:.4f} eV; negative count eps/H: "
          f"{(ev < 0).sum()}/{(evH < 0).sum()} of {d}")
    return ev, F0, D @ np.linalg.eigh(S)[1][:, 0], st

def one_transition(st, ev):
    r01 = st[1][:, 0]*st[1][:, 1]
    J, gap = r01 @ w @ r01, st[0][1] - st[0][0]
    bound = 1 - 2*(st[2][0] - st[2][1])*J/gap
    assert ev[0] <= bound + 1e-6
    print(f"gap = {gap:.4f} eV, (01|w|01) = {J:.4f} eV, one-transition bound = {bound:.4f}")

def mixing_rate(n0, R, al, start, stop, nmax=3000):
    dn = Q2 @ rng.normal(size=2*M - 2)
    n = n0 + start*dn/np.linalg.norm(dn)
    old = start
    for _ in range(nmax):
        n = n + al*(scf_map(n, R) - n)
        new = np.linalg.norm(n - n0)
        rate, old = new/old, new
        if (new < stop) if stop < start else (new > stop):
            return rate
    raise AssertionError("mixing did not reach the stopping norm")

print(f"e = {np.sqrt(e2_cgs):.5e} esu, e^2 = {e2_cgs:.5e} erg cm = {e2:.4f} eV A")
print(f"hbar^2/m = {h2m:.4f} eV A^2, 1 eV = {erg_per_eV:.5e} erg")
print(f"M = {M}, a = {a} A, t = hbar^2/2ma^2 = {t:.4f} eV, kT = {kT} eV, dim X = {2*M-2}")
print(f"b_H, b_Li, b_ee = {bH}, {bLi}, {bee} A; w(0) = {w[0,0]:.4f} eV; alpha = {alpha}")

# inertia of A H versus H for random matrices
for _ in range(200):
    B, C = rng.normal(size=(6, 6)), rng.normal(size=(6, 6))
    A, Hr = B @ B.T + 0.1*np.eye(6), C + C.T
    assert (np.linalg.eigvals(A @ Hr).real < 0).sum() == (np.linalg.eigvalsh(Hr) < 0).sum()

R1, R2 = 1.0, 4.0
n1 = restricted(R1)
# gradient of F away from a fixed point: v_ext + v_Hx - v
v1 = vks(n1, R1)
vv = v1.copy()
vv[:M] += 0.3*np.sin(x)
su = state(vv[:M])
nn = np.concatenate([su[5], n1[M:]])
dd = np.concatenate([chi0(su) @ rng.normal(size=M), np.zeros(M)])
dd /= np.abs(dd/nn).max()
gfd = (F(nn + 1e-3*dd, R1, vv) - F(nn - 1e-3*dd, R1, vv))/2e-3
gth = (vks(nn, R1) - vv) @ dd
assert abs(gfd - gth) < 1e-5 + 1e-4*abs(gth)

ev1, F1, _, st1 = analyse("unpolarised", n1, R1)
assert ev1[0] > 0
one_transition(st1, ev1)
r = mixing_rate(n1, R1, alpha, 1e-3, 1e-9)
assert abs(r - (1 - alpha*ev1[0])) < 2e-3
amax = 2/ev1[-1]
rb, ra = mixing_rate(n1, R1, 0.95*amax, 1e-4, 1e-9), mixing_rate(n1, R1, 1.05*amax, 1e-10, 1e-5)
assert rb < 1 and abs(ra - 1.1) < 2e-3
print(f"mixing factor measured {r:.4f}, 1 - alpha*eps_min = {1-alpha*ev1[0]:.4f}")
print(f"alpha_max = 2/eps_max = {amax:.4f}; factor at 0.95, 1.05 alpha_max: {rb:.4f}, {ra:.4f}")

n2 = restricted(R2)
ev2, F2, soft, st2 = analyse("unpolarised", n2, R2)
assert ev2[0] < 0
one_transition(st2, ev2)
r = mixing_rate(n2, R2, alpha, 1e-10, 1e-5)
assert abs(r - (1 - alpha*ev2[0])) < 2e-3
print(f"mixing factor measured {r:.4f}, 1 - alpha*eps_min = {1-alpha*ev2[0]:.4f}")
hs = 1e-2/np.abs(soft/n2).max()
assert F(n2 + hs*soft, R2, vks(n2, R2)) < F2 and F(n2 - hs*soft, R2, vks(n2, R2)) < F2

# polarised fixed point reached by damped mixing, polished by Newton
n3 = n2 + 0.05*soft*np.sign(soft[:M//2].sum())
for _ in range(400):
    n3 = n3 + alpha*(scf_map(n3, R2) - n3)
for _ in range(8):
    n3 = n3 + np.linalg.solve(np.eye(2*M) - linear(n3, R2)[1] @ K, scf_map(n3, R2) - n3)
assert np.abs(scf_map(n3, R2) - n3).max() < 1e-12
ev3, F3, _, _ = analyse("polarised", n3, R2)
assert ev3[0] > 0 and F3 < F2
print(f"F(polarised) - F(unpolarised) at R = {R2:.2f} A: {F3-F2:.5f} eV")

print("--- eps_min of the unpolarised fixed point against R")
for R in (1.0, 1.5, 2.0, 2.5, 3.0, 3.5, 4.0):
    print(f"R = {R:.1f} A: eps_min = {eps_min(R):.5f}")
Rc = brentq(eps_min, R1, R2, xtol=1e-9)
print(f"critical R_c = {Rc:.4f} A")
for R in (Rc - 0.05, Rc, Rc + 0.05):
    n = restricted(R)
    v, chi, D, S = linear(n, R)
    lam, Y = np.linalg.eigh(S)
    dn = D @ Y[:, 0]
    h = min(2e-3, 5e-3/np.abs(dn/n).max())
    cur = (F(n + h*dn, R, v) + F(n - h*dn, R, v) - 2*F(n, R, v))/h**2
    assert abs(cur - lam[0]) < 1e-4
    print(f"R = {R:.4f} A: eps_min = {lam[0]:.5f}, curvature of F along mode = {cur:.5f}")
print("ALL CHECKS PASSED")
```

Output:

```
e = 4.80320e-10 esu, e^2 = 2.30708e-19 erg cm = 14.3996 eV A
hbar^2/m = 7.6200 eV A^2, 1 eV = 1.60218e-12 erg
M = 16, a = 0.5 A, t = hbar^2/2ma^2 = 15.2399 eV, kT = 0.5 eV, dim X = 30
b_H, b_Li, b_ee = 0.75, 1.3, 0.75 A; w(0) = 19.1995 eV; alpha = 0.2
--- unpolarised, R = 1.00 A: F = -31.50187 eV (no ion-ion term)
up levels e0, e1, mu = -9.2341, -4.3982, -6.8169 eV; f0, f1 = 0.99211, 0.00786
electrons at x<0: up 0.6281, down 0.6281
eig(-chi0) on X: min 8.710e-06, max 0.0346 1/eV
eig(eps) from map: lowest 0.07291, 0.66957; highest 1.92709
curvature of F (scaled dirs): lowest 0.07291, 0.66958; FD error 6.2e-05
eig(H): lowest 2.2559, 33.4982 eV; negative count eps/H: 0/0 of 30
gap = 4.8359 eV, (01|w|01) = 1.9030 eV, one-transition bound = 0.2254
mixing factor measured 0.9854, 1 - alpha*eps_min = 0.9854
alpha_max = 2/eps_max = 1.0378; factor at 0.95, 1.05 alpha_max: 0.9281, 1.1000
--- unpolarised, R = 4.00 A: F = -22.94624 eV (no ion-ion term)
up levels e0, e1, mu = -6.3932, -5.1866, -5.7900 eV; f0, f1 = 0.76964, 0.23024
electrons at x<0: up 0.7050, down 0.7050
eig(-chi0) on X: min 2.608e-04, max 0.0708 1/eV
eig(eps) from map: lowest -2.51528, 0.30652; highest 4.51528
curvature of F (scaled dirs): lowest -2.51528, 0.30652; FD error 4.6e-05
eig(H): lowest -36.8570, 13.2737 eV; negative count eps/H: 1/1 of 30
gap = 1.2066 eV, (01|w|01) = 1.8657 eV, one-transition bound = -0.6681
mixing factor measured 1.5031, 1 - alpha*eps_min = 1.5031
--- polarised, R = 4.00 A: F = -25.19197 eV (no ion-ion term)
up levels e0, e1, mu = -12.9242, -4.5581, -8.7412 eV; f0, f1 = 0.99977, 0.00023
electrons at x<0: up 0.9973, down 0.0358
eig(-chi0) on X: min 6.756e-10, max 0.0382 1/eV
eig(eps) from map: lowest 0.82950, 0.93386; highest 1.17050
curvature of F (scaled dirs): lowest 0.82951, 0.93388; FD error 1.4e-04
eig(H): lowest 24.9815, 34.0828 eV; negative count eps/H: 0/0 of 30
F(polarised) - F(unpolarised) at R = 4.00 A: -2.24573 eV
--- eps_min of the unpolarised fixed point against R
R = 1.0 A: eps_min = 0.07291
R = 1.5 A: eps_min = -0.21221
R = 2.0 A: eps_min = -0.63000
R = 2.5 A: eps_min = -1.14083
R = 3.0 A: eps_min = -1.66279
R = 3.5 A: eps_min = -2.12970
R = 4.0 A: eps_min = -2.51528
critical R_c = 1.1508 A
R = 1.1008 A: eps_min = 0.02538, curvature of F along mode = 0.02538
R = 1.1508 A: eps_min = -0.00000, curvature of F along mode = 0.00000
R = 1.2008 A: eps_min = -0.02659, curvature of F along mode = -0.02659
ALL CHECKS PASSED
```
